# Instability current of a free layer with two spin-torque references: a program that tests the result

```python
"""
Result under test: a free layer driven by two references whose torques act in
the same sense becomes unstable at
    I_c = 2 e alpha Ms V Bk / (hbar (eta1 + eta2)),
so eta1 = 0.6 and eta2 = 0.3 give 2/3 of the current needed with eta1 alone.
Symbols: m unit magnetization, z easy axis, alpha Gilbert damping, Ms V moment,
Bk effective anisotropy field, eta torque efficiency (transverse angular
momentum per electron is eta * hbar/2 * sin(angle)), p reference direction.
A reference is a tuple (eta, p, side): side = +1 if electrons arrive from it,
side = -1 if electrons leave toward it (reflected spins act, opposite sign).
Times are in ns, currents in uA, fields in T.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import jnp_zeros

HBAR, E, KB = const.hbar, const.e, const.k
GAMMA = 2 * const.physical_constants["Bohr magneton"][0] / HBAR * 1e-9  # rad/(ns T)
Z = np.array([0.0, 0.0, 1.0])

# Rough typical values, perpendicular CoFeB/MgO junction regime
diameter, thickness = 30e-9, 1.6e-9      # m
Ms, Bk, alpha, temperature = 1.0e6, 0.300, 0.01, 300.0
eta1, eta2 = 0.6, 0.3
radius = diameter / 2
area = np.pi * radius**2
moment = Ms * area * thickness           # A m^2


def cross_matrix(v):
    return np.array([[0, -v[2], v[1]], [v[2], 0, -v[0]], [-v[1], v[0], 0]])


def torque_rate(eta, current):
    """Spin-torque rate in 1/ns for a current in uA."""
    return GAMMA * HBAR * eta * current * 1e-6 / (2 * E * moment)


def velocity(m, current, refs, damping=alpha, stray=0.0, beta=0.0, skew=0.0):
    """dm/dt from the implicit Gilbert equation, solved as a linear system."""
    K = cross_matrix(m)
    T = -GAMMA * (K @ ((Bk * m[2] + stray) * Z))
    angular = (1 + skew) / (1 + skew * m[2])   # equals 1 at m = +z
    for eta, p, side in refs:
        a = side * angular * torque_rate(eta, current)
        Kp = K @ p
        T = T - a * (K @ Kp) - beta * a * Kp
    return np.linalg.solve(np.eye(3) - damping * K, T)


def growth(current, refs, **options):
    """Largest real part of the linearized motion about m = +z."""
    h = 1e-5
    J = np.zeros((2, 2))
    for k in range(2):
        for sign in (1, -1):
            m = np.array([0.0, 0.0, np.sqrt(1 - h * h)])
            m[k] = sign * h
            J[:, k] += sign * velocity(m, current, refs, **options)[:2] / (2 * h)
    return np.linalg.eigvals(J).real.max()


def threshold(refs, **options):
    return brentq(lambda i: growth(i, refs, **options), 0.1, 500.0, xtol=1e-10)


def formula(eta, damping=alpha, field=Bk):
    return 2 * E * damping * moment * field / (HBAR * eta) * 1e6


single = [(eta1, -Z, 1)]
dual = [(eta1, -Z, 1), (eta2, Z, -1)]
opposed = [(eta1, -Z, 1), (eta2, -Z, -1)]

# Thresholds from eigenvalues against the derived formula
I1, I2, I3 = threshold(single), threshold(dual), threshold(opposed)
assert abs(I1 / formula(eta1) - 1) < 1e-5
assert abs(I2 / formula(eta1 + eta2) - 1) < 1e-5
assert abs(I3 / formula(eta1 - eta2) - 1) < 1e-5
assert abs(I2 / I1 - 2 / 3) < 1e-5
assert abs(I3 / I1 - 2) < 1e-5
for x, y in ((0.25, 0.45), (0.5, 0.5), (0.7, 0.1)):
    r = threshold([(x, -Z, 1), (y, Z, -1)]) / threshold([(x, -Z, 1)])
    assert abs(r - x / (x + y)) < 1e-5

# Only the efficiency at the starting state matters for the threshold
I2_skew = threshold(dual, skew=0.4)
assert abs(I2_skew / I2 - 1) < 1e-5

# Growth rate away from threshold
I_test = 14.0
for refs, eta in ((single, eta1), (dual, eta1 + eta2)):
    predicted = (torque_rate(eta, I_test) - alpha * GAMMA * Bk) / (1 + alpha**2)
    assert abs(growth(I_test, refs) - predicted) < 1e-5
rate1, rate2 = growth(I_test, single), growth(I_test, dual)

# Full motion without thermal noise at a current between the thresholds
assert I2 < I_test < I1
theta0, duration = 0.1, 60.0
start = np.array([np.sin(theta0), 0.0, np.cos(theta0)])


def equator(t, m):
    return m[2]


runs = [solve_ivp(lambda t, m, refs=refs: velocity(m, I_test, refs),
                  (0, duration), start, method="DOP853", rtol=1e-7, atol=1e-9,
                  events=equator) for refs in (single, dual)]
end1, end2 = runs[0].y[:, -1], runs[1].y[:, -1]
assert np.hypot(end1[0], end1[1]) < 0.01 and end1[2] > 0.99
assert end2[2] < -0.99
t_run = runs[1].t_events[0][0]
a_dual = torque_rate(eta1 + eta2, I_test)
t_law = quad(lambda th: (1 + alpha**2) / (np.sin(th) *
             (a_dual - alpha * GAMMA * Bk * np.cos(th))), theta0, np.pi / 2)[0]
assert abs(t_run / t_law - 1) < 2e-3

# Threshold with both references if damping, stray field or field-like torque is added
damping_up, stray, beta = 1.05 * alpha, 0.020, 0.3
I2_damp = threshold(dual, damping=damping_up)
I2_stray = threshold(dual, stray=stray)
I2_beta = threshold(dual, beta=beta)
assert abs(I2_damp / formula(0.9, damping=damping_up) - 1) < 1e-5
assert abs(I2_stray / formula(0.9, field=Bk + stray) - 1) < 1e-5
assert abs(I2_beta * (1 + alpha * beta) / I2 - 1) < 1e-5

# Thermal activation: effective barrier from the computed polar drift
barrier = moment * Bk / 2
stability = barrier / (KB * temperature)
mobility = alpha * GAMMA / (moment * (1 + alpha**2))


def polar_drift(theta, current, refs):
    m = np.array([np.sin(theta), 0.0, np.cos(theta)])
    return -velocity(m, current, refs)[2] / np.sin(theta)


for refs, Ic in ((single, I1), (dual, I2)):
    for i in (0.0, 0.3, 0.6):
        top = brentq(lambda th: polar_drift(th, i * Ic, refs), 0.05, 3.0)
        work = quad(lambda th: -polar_drift(th, i * Ic, refs) / mobility,
                    1e-7, top)[0]
        assert abs(work / barrier - (1 - i)**2) < 1e-4
pulse, attempt = 1000.0, 1.0             # ns
pulse_factor = 1 - np.sqrt(np.log(pulse / attempt) / stability)
left_barrier = stability * (1 - I_test / I1)**2

# First non-uniform exchange mode of a disc with free edge
N = 300
h = 1.0 / N
r = (np.arange(N) + 0.5) * h
stiff = np.diag(h / r)
for k in range(N - 1):
    face = (k + 1) * h / h
    stiff[k, k] += face
    stiff[k + 1, k + 1] += face
    stiff[k, k + 1] -= face
    stiff[k + 1, k] -= face
mode = np.sqrt(eigh(stiff, np.diag(r * h), eigvals_only=True,
                    subset_by_index=[0, 0])[0])
assert abs(mode / jnp_zeros(1, 1)[0] - 1) < 2e-3
exchange = 15e-12                        # J/m, rough
B_exchange = 2 * exchange * (mode / radius)**2 / Ms
mode_factor = (Bk + B_exchange) / Bk
assert mode_factor > 1

# Voltage, power, barrier field, heating and Oersted field
RA1, RA2 = 5.0, 2.0                      # ohm um^2
R1, R2 = RA1 * 1e-12 / area, RA2 * 1e-12 / area
V1, V2 = I1 * 1e-6 * R1, I2 * 1e-6 * (R1 + R2)
P1, P2 = V1 * I1, V2 * I2                # uW
assert abs(V2 / V1 - (2 / 3) * (1 + RA2 / RA1)) < 1e-5
barrier_nm = 1.0
field_MV_cm = V1 / (barrier_nm * 1e-7) * 1e-6
conductivity = 1.0                       # W/(m K), oxide surroundings
R_heat = 1 / (4 * conductivity * radius)
dT1, dT2 = P1 * 1e-6 * R_heat, P2 * 1e-6 * R_heat
soften = 0.002                           # fractional loss of Ms*Bk per K
ratio_hot = I2 / I1 * (1 - soften * dT2) / (1 - soften * dT1)
oersted = const.mu_0 * I1 * 1e-6 / (2 * np.pi * radius)

print(f"Diameter, thickness: {diameter*1e9:.0f} nm, {thickness*1e9:.1f} nm")
print(f"Area, volume: {area*1e18:.1f} nm^2, {area*thickness*1e27:.0f} nm^3")
print(f"Magnetization Ms: {Ms/1e3:.0f} kA/m")
print(f"Anisotropy field Bk: {Bk*1e3:.0f} mT; damping: {alpha}")
print(f"Magnetic moment Ms V: {moment:.4e} A m^2")
print(f"Product Ms V Bk: {moment*Bk:.4e} J")
print(f"Efficiencies: {eta1}, {eta2}; sum {eta1+eta2:.1f}")
print(f"Threshold, reference 1 alone: {I1:.2f} uA")
print(f"Threshold, both, same sign: {I2:.2f} uA")
print(f"Ratio both/first: {I2/I1:.4f}; fall {100*(1-I2/I1):.2f} %")
print(f"Threshold, opposed torques: {I3:.2f} uA; ratio {I3/I1:.4f}")
print(f"Threshold, both, angle-dependent efficiency: {I2_skew:.2f} uA")
print(f"Current density, first alone: {I1*1e-6/(area*1e4)/1e6:.2f} MA/cm^2")
print(f"Current density, both: {I2*1e-6/(area*1e4)/1e6:.2f} MA/cm^2")
print(f"Test current: {I_test:.1f} uA; start angle {theta0} rad")
print(f"Growth rate at test current, first alone: {rate1:.4f} 1/ns")
print(f"Growth rate at test current, both: {rate2:.4f} 1/ns")
print(f"Final m_z after {duration:.0f} ns, first alone: {end1[2]:.4f}")
print(f"Final m_z after {duration:.0f} ns, both: {end2[2]:.4f}")
print(f"Time to equator, vector motion: {t_run:.2f} ns")
print(f"Time to equator, polar-angle law: {t_law:.2f} ns")
print(f"Ratio if damping rises 5 %: {I2_damp/I1:.4f}")
print(f"Ratio if stray field adds {stray*1e3:.0f} mT: {I2_stray/I1:.4f}")
print(f"Shift by field-like torque (0.3 of main): {100*(I2_beta/I2-1):.2f} %")
print(f"Energy barrier: {barrier/E:.3f} eV = {stability:.1f} kT at 300 K")
print(f"Barrier left at test current, first alone: {left_barrier:.2f} kT")
print(f"Pulse {pulse:.0f} ns, attempt time {attempt:.0f} ns (assumed)")
print(f"Pulse current / threshold: {pulse_factor:.3f}")
print(f"Pulse currents, first and both: {pulse_factor*I1:.2f}, "
      f"{pulse_factor*I2:.2f} uA")
print(f"Exchange stiffness (rough): {exchange*1e12:.0f} pJ/m")
print(f"Exchange field of first non-uniform mode: {B_exchange*1e3:.0f} mT")
print(f"Threshold of that mode / uniform mode, exchange only: {mode_factor:.2f}")
print(f"Resistance-area products: {RA1:.1f}, {RA2:.1f} ohm um^2")
print(f"Barrier resistances: {R1/1e3:.2f}, {R2/1e3:.2f} kohm")
print(f"Threshold voltage, first and both: {V1*1e3:.1f}, {V2*1e3:.1f} mV")
print(f"Voltage ratio: {V2/V1:.3f}; power ratio: {P2/P1:.3f}")
print(f"Power, first and both: {P1:.2f}, {P2:.2f} uW")
print(f"Field in {barrier_nm:.0f} nm barrier 1, first alone: "
      f"{field_MV_cm:.2f} MV/cm")
print(f"Surrounding heat conductivity (assumed): {conductivity:.1f} W/(m K)")
print(f"Heating estimate, first and both: {dT1:.0f}, {dT2:.0f} K")
print(f"Assumed loss of Ms Bk: {soften*100:.1f} %/K; ratio {ratio_hot:.3f}")
print(f"Oersted field at edge, first alone: {oersted*1e3:.2f} mT")
print("done: every assertion held")
```

Running it gives:

```
Diameter, thickness: 30 nm, 1.6 nm
Area, volume: 706.9 nm^2, 1131 nm^3
Magnetization Ms: 1000 kA/m
Anisotropy field Bk: 300 mT; damping: 0.01
Magnetic moment Ms V: 1.1310e-18 A m^2
Product Ms V Bk: 3.3929e-19 J
Efficiencies: 0.6, 0.3; sum 0.9
Threshold, reference 1 alone: 17.18 uA
Threshold, both, same sign: 11.46 uA
Ratio both/first: 0.6667; fall 33.33 %
Threshold, opposed torques: 34.37 uA; ratio 2.0000
Threshold, both, angle-dependent efficiency: 11.46 uA
Current density, first alone: 2.43 MA/cm^2
Current density, both: 1.62 MA/cm^2
Test current: 14.0 uA; start angle 0.1 rad
Growth rate at test current, first alone: -0.0977 1/ns
Growth rate at test current, both: 0.1172 1/ns
Final m_z after 60 ns, first alone: 1.0000
Final m_z after 60 ns, both: -1.0000
Time to equator, vector motion: 16.44 ns
Time to equator, polar-angle law: 16.44 ns
Ratio if damping rises 5 %: 0.7000
Ratio if stray field adds 20 mT: 0.7111
Shift by field-like torque (0.3 of main): -0.30 %
Energy barrier: 1.059 eV = 41.0 kT at 300 K
Barrier left at test current, first alone: 1.41 kT
Pulse 1000 ns, attempt time 1 ns (assumed)
Pulse current / threshold: 0.589
Pulse currents, first and both: 10.13, 6.75 uA
Exchange stiffness (rough): 15 pJ/m
Exchange field of first non-uniform mode: 452 mT
Threshold of that mode / uniform mode, exchange only: 2.51
Resistance-area products: 5.0, 2.0 ohm um^2
Barrier resistances: 7.07, 2.83 kohm
Threshold voltage, first and both: 121.5, 113.4 mV
Voltage ratio: 0.933; power ratio: 0.622
Power, first and both: 2.09, 1.30 uW
Field in 1 nm barrier 1, first alone: 1.22 MV/cm
Surrounding heat conductivity (assumed): 1.0 W/(m K)
Heating estimate, first and both: 35, 22 K
Assumed loss of Ms Bk: 0.2 %/K; ratio 0.686
Oersted field at edge, first alone: 0.23 mT
done: every assertion held
```
